# Office hours: a bubble in an electric field

**Student:** A nitrogen bubble sits in the rinse water above a wafer, and a field is applied. Nitrogen hardly seems worth calling a dielectric here. Why should the bubble have an electrical free energy at all?

**Lecturer:** Because it displaces water. Let $\mathbf E_0,\mathbf D_0$ be the fields without the body and $\mathbf E,\mathbf D$ those with it, for the same free charges on distant, localised sources. The host is linear, insulating and unbounded, with fixed relative permittivity $\varepsilon_m$. At constant temperature the free energy due to the body changes by

$$dF=\int(\mathbf E\cdot d\mathbf D-\mathbf E_0\cdot d\mathbf D_0)\,dV .$$

A curl-free field times a field without free charge integrates to zero over all space. Since $\mathbf D-\mathbf D_0$ has no free charge, $d\mathbf D$ may be replaced by $d\mathbf D_0=\varepsilon_0\varepsilon_m d\mathbf E_0$ in the first term. The second term is $\mathbf D_0\cdot d\mathbf E_0$, which may be replaced by $\mathbf D\cdot d\mathbf E_0$. Hence

$$dF=-\int(\mathbf D-\varepsilon_0\varepsilon_m\mathbf E)\cdot d\mathbf E_0\,dV .$$

The bracket vanishes outside the body. In vacuum it is $\mathbf P$, so $dF=-\int\mathbf P\cdot d\mathbf E_0\,dV$ over the body.

**Student:** Then where does the familiar one half come from?

**Lecturer:** From a linear body. If the source charges grow in proportion, $\mathbf E$ grows with $\mathbf E_0$, and integration from zero field gives

$$F=-\frac{\varepsilon_0}{2}\int_{\rm body}(\varepsilon_p-\varepsilon_m)\,\mathbf E\cdot\mathbf E_0\,dV .$$

In vacuum this is $-\tfrac12\int\mathbf P\cdot\mathbf E_0\,dV$.

## What dimensions settle

**Student:** Can I get the scaling without solving for the field?

**Lecturer:** Most of it. Take $\varepsilon_0\varepsilon_m$ in F/m, $E_0$ in V/m and the body volume $V$ in m³. A joule is F V², so the farad demands one power of $\varepsilon_0\varepsilon_m$, the volt two powers of $E_0$, and the metre then one power of $V$. What remains is a function of $k=\varepsilon_p/\varepsilon_m$ and shape:

$$F=-\tfrac12\varepsilon_0\varepsilon_m V E_0^2\,g(k,n).$$

For an ellipsoid with uniform $E_0$ along an axis of depolarisation factor $n$, the inner field is uniform and obeys $E=E_0-n(k-1)E$. Therefore

$$E=\frac{E_0}{1+n(k-1)},\qquad g=\frac{k-1}{1+n(k-1)}.$$

A long needle along the field has $n\to0$, a sphere $n=1/3$, a thin disc across the field $n\to1$. Setting $\varepsilon_m=1$ gives the ellipsoid in vacuum.

**Student:** So doubling the radius at fixed shape costs a factor of eight, and doubling the field a factor of four. What about doubling $\varepsilon_m$?

**Lecturer:** Say what you hold fixed. For a sphere with $\varepsilon_m\gg\varepsilon_p$, $g\to-3/2$ and $F\to\tfrac34\varepsilon_0\varepsilon_mVE_0^2$, which rises with $\varepsilon_m$ at given $E_0$. At given $D_0=\varepsilon_0\varepsilon_mE_0$ it is $\tfrac34VD_0^2/(\varepsilon_0\varepsilon_m)$, which falls. In the opposite limit, $\varepsilon_m\ll\varepsilon_p$, $g\to3$ and the same two powers of $\varepsilon_m$ appear with a negative sign.

## The corners of $g$

**Student:** Surely a bubble is just a drop with the sign reversed?

**Lecturer:** To first order in the contrast, yes. Expand the denominator in whichever term is small:

| Regime | $g$ with its first correction | Condition |
|---|---|---|
| weak contrast or needle | $(k-1)-n(k-1)^2$ | $n\lvert k-1\rvert\ll1$ |
| high-permittivity body | $1/n-1/(n^2k)$ | $nk\gg1$ |
| low-permittivity body | $-1/(1-n)+k/(1-n)^2$ | $k\ll1-n$ |
| disc | $(k-1)/k+(1-n)(k-1)^2/k^2$ | $(1-n)\lvert k-1\rvert/k\ll1$ |

The second row follows from $g=\frac1n\left[1-\frac1{1+n(k-1)}\right]$. The third follows from writing the denominator as $(1-n)+nk$; the fourth, from writing it as $k-(1-n)(k-1)$.

The second-order term in the first row is negative for either sign of $k-1$. That breaks your symmetry: a sphere's $g$ runs from $-3/2$ to 3.

**Student:** Where do the regimes meet?

**Lecturer:** For $k>2$, the needle value $k-1$ meets the saturated value $1/n$ at $n=1/(k-1)$, where $g$ is half of either. For $k\ll1$, the terms $1-n$ and $nk$ are equal at

$$n_c=\frac1{1+k}.$$

Below $n_c$ the shape limits the energy; above it, the small permittivity of the body does.

**Student:** Then a bubble should flatten, since a disc has the largest $\lvert g\rvert$.

**Lecturer:** Check the sign of $F$. At fixed volume and field,

$$\frac{\partial F}{\partial n}=\frac{\varepsilon_0\varepsilon_mVE_0^2}{2}\,\frac{(k-1)^2}{[1+n(k-1)]^2}\ge0 .$$

The disc is the costly shape. The electrical free energy favours elongation along the field for bubbles and drops alike.

## Numbers for the bubble

**Student:** Give me numbers, then.

**Lecturer:** Take a model with assumed relative permittivities 80 for the water and 1 for the nitrogen. The field is 10⁵ V/m, the temperature 300 K and the bubble radius 100 nm. Then $k=$ 0.0125. The sphere has $g=$ −1.472; the limit is $-3/2$, and the first correction brings it to −1.472. The inner field is 1.49 times $E_0$.

With the volume held at that of the sphere, the free energies are:

| Shape | $n$ | $F/(k_BT)$ |
|---|---|---|
| needle limit | 0 | 3.54 |
| sphere | 1/3 | 5.27 |
| crossover | 0.988 | 143 |
| disc limit | 1 | 283 |

**Student:** And a drop of the same water in the same nitrogen?

**Lecturer:** Now $k=$ 80.0. The sphere has $g=$ 2.89, against 3 in the limit, and the needle crossover lies at $n=$ 0.0127.

## When heat wins

**Student:** Positive $F$ means the bubble avoids the field. But it also jiggles. Does it really avoid it?

**Lecturer:** Let a rigid spherical bubble move between two regions of equal volume, one with field $E_0$ and one without. Give it no other free-energy difference between them, and neglect the volume of the transition region as a premise. With $\beta=F/(k_BT)$, Boltzmann's law gives the probability of finding it in the field:

$$p=\frac1{1+e^{\beta}},\qquad
p=\begin{cases}\tfrac12-\tfrac{\beta}{4}+\dots&\beta\ll1\\ e^{-\beta}-e^{-2\beta}+\dots&\beta\gg1\end{cases}$$

The crossover $\beta=1$ defines a radius at given field, or a field at given radius:

$$R_T=\left(\frac{3k_BT}{2\pi\varepsilon_0\varepsilon_m\lvert g\rvert E_0^2}\right)^{1/3},\qquad
E_T=\left(\frac{2k_BT}{\varepsilon_0\varepsilon_mV\lvert g\rvert}\right)^{1/2}.$$

In the model, $R_T$ is 57.5 nm at the stated field, and $E_T$ is 4.36 × 10⁴ V/m at the stated radius.

**Student:** So two bubbles on either side of $R_T$ should behave differently.

**Lecturer:** They do in this model. At radius 30 nm, $\beta=$ 0.142 and $p=$ 0.464; the small-$\beta$ form gives 0.464. At 100 nm, $p=$ 0.00510, and the leading large-$\beta$ form gives 0.00513. The smaller bubble is nearly indifferent to the field, while the larger one is mostly outside it.

**Student:** And if I halve the field, how much larger must the bubble be to notice?

**Lecturer:** Since $R_T\propto E_0^{-2/3}$, the crossover radius grows by $2^{2/3}$, a factor of 1.59.